**Lifshitz invariant of D2d and the antiskyrmion energy**

D2d symmetry allows one bulk Lifshitz invariant, w = D[(m×∂ₓm)ₓ − (m×∂ᵧm)ᵧ], for a unit magnetization m varying in the film plane. For a round texture with polar angle θ(r) and azimuth Φ = nφ + γ in a film of thickness t, its energy is 2πtD sinγ J for n = −1 and zero for other integer n, where J = ∫(θ − ½ sin 2θ)dr > 0. The program obtains the invariant by averaging over the group and asserts the energy formulas against direct integration of the density for windings from −3 to 3. It also asserts the lower bound on sampled irregular azimuths, the balance of the equilibrium antiskyrmion under dilation, and the stray-field integrals against Fourier sums. For the 5 nm model film, the output shows a gain of 27.0 eV for the antiskyrmion and zero for the axisymmetric skyrmion. A two-parameter distortion at fixed size gives the skyrmion 2.3 eV, and volume charges cost the antiskyrmion 0.9 eV. The parameters are round model values and do not describe a particular material. The exchange stiffness is about ten times what an ordering temperature near 400 K suggests for Mn–Pt–Sn Heusler magnets. With that smaller stiffness and the same D and K, the uniform state assumed here would be unstable.

## Numerical verification

```python
"""
Result under test: point group D2d (S4 along z, twofold axes along x and y)
allows one Lifshitz invariant for a magnetization m(x, y),
    w = D [ (m x d_x m)_x - (m x d_y m)_y ].
For m = (sin th cos Phi, sin th sin Phi, cos th), Phi = n*phi + gamma, and
th(r) falling from pi to 0, the energy of w in a film of thickness t is
    2 pi t D sin(gamma) J   for n = -1 (antiskyrmion),   0 for any other n,
    J = integral of (th - sin(2 th)/2) dr > 0.
Symbols: A exchange stiffness (energy density A |grad m|^2), K effective
uniaxial anisotropy (K sin^2 th), Kd = mu0 Ms^2 / 2 stray-field density.
Lengths are in nm and energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, quad
from scipy.optimize import minimize, minimize_scalar
from scipy.special import j0, j1

pi = np.pi
rng = np.random.default_rng(7)

# ---------------------------------------------------------------- symmetry


def lifshitz_tensor(generators):
    """Average over the group the coefficients C[i,k,j] of m_i d_k m_j.
    m is axial and appears twice, so its determinant factors cancel.
    Returns number of antisymmetric and symmetric invariants and the tensor
    T[a,k] of the first antisymmetric one, sum T[a,k] (m x d_k m)_a."""
    group = [np.eye(3)]
    grown = True
    while grown:
        grown = False
        for g in list(group):
            for h in generators:
                p = h @ g
                if not any(np.allclose(p, q) for q in group):
                    group.append(p)
                    grown = True
    average = sum(np.kron(np.kron(g, g), g) for g in group) / len(group)
    one = np.eye(27)
    swap = one.reshape(3, 3, 3, 27).transpose(2, 1, 0, 3).reshape(27, 27)
    anti = average @ (one - swap) / 2
    symm = average @ (one + swap) / 2
    values, vectors = np.linalg.eigh((anti + anti.T) / 2)
    assert abs(values[-1] - 1) < 1e-10
    coeff = vectors[:, -1].reshape(3, 3, 3)
    eps = np.zeros((3, 3, 3))
    for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
        eps[a, b, c], eps[a, c, b] = 1, -1
    tensor = 0.5 * np.einsum('aij,ikj->ak', eps, coeff)
    flat = tensor.ravel()
    pivot = flat[np.argmax(np.abs(flat) > 0.5 * np.abs(flat).max())]
    return (len(group), int(round(np.trace(anti))),
            int(round(np.trace(symm))), tensor / pivot)


S4 = np.array([[0., -1, 0], [1, 0, 0], [0, 0, -1]])
C2x = np.diag([1., -1, -1])
C4 = np.array([[0., -1, 0], [1, 0, 0], [0, 0, 1]])
mirror_x = np.diag([-1., 1, 1])
order, n_anti, n_symm, T_D2d = lifshitz_tensor([S4, C2x])
assert order == 8 and n_anti == 1 and n_symm == 2
assert np.allclose(T_D2d, np.diag([1, -1, 0]), atol=1e-10)
h = np.sqrt(0.5)
turn = np.array([[h, -h, 0], [h, h, 0], [0, 0, 1]])
T_turned = lifshitz_tensor([turn @ S4 @ turn.T, turn @ C2x @ turn.T])[3]
assert np.allclose(T_turned, [[0, 1, 0], [1, 0, 0], [0, 0, 0]], atol=1e-10)
order_c, n_anti_c, _, T_C4v = lifshitz_tensor([C4, mirror_x])
assert order_c == 8 and n_anti_c == 1
assert np.allclose(T_C4v, [[0, 1, 0], [-1, 0, 0], [0, 0, 0]], atol=1e-10)

# ------------------------------------------------------- model parameters
A, D, K, t = 0.3, 0.012, 6.0e-4, 5.0      # eV/nm, eV/nm^2, eV/nm^3, nm
Ms, temperature = 4.0e5, 300.0            # A/m, K
Kd = 0.5 * const.mu_0 * Ms**2 / const.e * 1e-27
kT = const.k * temperature / const.e
width = np.sqrt(A / K)
d_red = D / np.sqrt(A * K)
kappa = pi * d_red / 4
assert kappa < 1                          # uniform ground state, stray fields aside

# --------------------------------------- antiskyrmion profile, x = r/width
x_in, x_out = 1e-3, 12.0


def radial_rhs(x, y):
    th, dth = y
    return np.vstack([dth, -dth / x + np.sin(2 * th) / (2 * x**2)
                      + np.sin(2 * th) / 2 - d_red * np.sin(th)**2 / x])


def boundary(left, right):
    return np.array([left[0] - x_in * left[1] - pi, right[0]])


x_start = np.linspace(x_in, x_out, 800)
R_guess = kappa / np.sqrt(1 - kappa**2)
th_start = 2 * np.arctan(np.sinh(R_guess) / np.sinh(x_start))
sol = solve_bvp(radial_rhs, boundary, x_start,
                np.vstack([th_start, np.gradient(th_start, x_start)]),
                tol=1e-7, max_nodes=50000)
assert sol.success
slope_in = sol.sol(x_in)[1]


def profile(r):
    x = np.asarray(r) / width
    th = sol.sol(np.clip(x, x_in, x_out))[0]
    th = np.where(x < x_in, pi + slope_in * x, th)
    return np.where(x >= x_out, 0.0, th)


# ------------------------------------ energies from the definition, 2D grid
dr, n_phi = 0.25, 64
r = (np.arange(int(x_out * width / dr)) + 0.5) * dr
phi = 2 * pi * np.arange(n_phi) / n_phi
dphi = 2 * pi / n_phi
r2, phi2 = r[:, None], phi[None, :]
harmonics = np.fft.fftfreq(n_phi, 1 / n_phi)


def spin(th, Phi):
    th, Phi = np.broadcast_arrays(th, Phi)
    return np.array([np.sin(th) * np.cos(Phi), np.sin(th) * np.sin(Phi),
                     np.cos(th)])


def gradients(m):
    m_r = np.gradient(m, dr, axis=1, edge_order=2)
    m_p = np.fft.ifft(1j * harmonics * np.fft.fft(m, axis=2), axis=2).real
    m_p = m_p / r2
    return (np.cos(phi2) * m_r - np.sin(phi2) * m_p,
            np.sin(phi2) * m_r + np.cos(phi2) * m_p)


def dm_density(m, tensor, grads=None):
    gx, gy = gradients(m) if grads is None else grads
    return D * (np.tensordot(tensor[:, 0], np.cross(m, gx, axis=0), 1)
                + np.tensordot(tensor[:, 1], np.cross(m, gy, axis=0), 1))


def area_integral(f):
    return t * np.sum(f * r2) * dr * dphi


def energies(m, tensor=T_D2d):
    """exchange, Lifshitz and anisotropy energy in eV"""
    g = gradients(m)
    return np.array([area_integral(A * np.sum(g[0]**2 + g[1]**2, axis=0)),
                     area_integral(dm_density(m, tensor, g)),
                     area_integral(K * (m[0]**2 + m[1]**2))])


th = profile(r)
dth = sol.sol(r / width)[1] / width
th2 = th[:, None]
J = np.sum(th - np.sin(2 * th) / 2) * dr
S = np.sum(np.sin(th)**2 / r) * dr
gain = 2 * pi * t * D * J
assert J > 0

# local density and angular selection for several windings
gamma = 0.7
by_winding = {}
for n in range(-3, 4):
    m = spin(th2, n * phi2 + gamma)
    formula = -D * np.sin((n + 1) * phi2 + gamma) * (
        dth - n * np.sin(th) * np.cos(th) / r)[:, None]
    error = np.abs(dm_density(m, T_D2d) - formula).max()
    assert error < 3e-3 * D * np.abs(dth).max()
    expected = gain * np.sin(gamma) if n == -1 else 0.0
    assert abs(energies(m)[1] - expected) < 1e-3 * gain
    by_winding[n] = energies(spin(th2, n * phi2 - pi / 2))[1]
    if n != -1:
        assert abs(by_winding[n]) < 1e-8 * gain
sky_density = dm_density(spin(th2, phi2 + pi / 2), T_D2d)
sky_peak = np.abs(sky_density).max()
assert sky_peak > 0.1 * D * np.abs(dth).max()
wrong_way = energies(spin(th2, -phi2 + pi / 2))[1]
assert wrong_way > 0

# the sign of J does not need a monotonic profile
th_bump = pi * np.exp(-(r / 40)**2) + 0.8 * np.exp(-((r - 90) / 15)**2)
assert np.diff(th_bump).max() > 0
J_bump = np.sum(th_bump - np.sin(2 * th_bump) / 2) * dr
E_bump = energies(spin(th_bump[:, None], -phi2 - pi / 2))[1]
assert E_bump < 0 and abs(E_bump / (-2 * pi * t * D * J_bump) - 1) < 2e-3

# rotating an antiskyrmion in space and spin by beta shifts gamma by 2 beta
beta = 2 * pi * 5 / n_phi
rot = np.array([[np.cos(beta), -np.sin(beta), 0],
                [np.sin(beta), np.cos(beta), 0], [0, 0, 1]])
rotated = np.tensordot(rot, np.roll(spin(th2, -phi2 + gamma), 5, axis=2), 1)
assert np.allclose(rotated, spin(th2, -phi2 + gamma + 2 * beta), atol=1e-10)

# arbitrary azimuth Phi(phi) of any winding: energy formulas and lower bound
for n in range(-3, 4):
    for _ in range(2):
        c, s = rng.uniform(-0.5, 0.5, (2, 2))
        Phi = n * phi + rng.uniform(0, 2 * pi)
        dPhi = np.full(n_phi, float(n))
        for q in (1, 2):
            Phi = Phi + c[q-1] * np.cos(q * phi) + s[q-1] * np.sin(q * phi)
            dPhi += q * (s[q-1] * np.cos(q * phi) - c[q-1] * np.sin(q * phi))
        E = energies(spin(th2, Phi[None, :]))
        dm_formula = t * D * J * np.sum(np.sin(Phi + phi)) * dphi
        ex_formula = A * t * (2 * pi * np.sum(dth**2 * r) * dr
                              + S * np.sum(dPhi**2) * dphi)
        assert abs(E[1] - dm_formula) < 2e-3 * gain
        assert abs(E[0] / ex_formula - 1) < 2e-3
        assert E[1] > -gain
        assert np.sum(dPhi**2) * dphi >= 2 * pi * n**2 - 1e-9

# reflection of m_y maps D2d coupling to isotropic chiral coupling
m_odd = spin(profile(r2 * (1 + 0.1 * np.cos(phi2))), -phi2 + gamma)
m_reflected = m_odd * np.array([1, -1, 1])[:, None, None]
E_iso = energies(m_reflected, np.diag([1., 1, 0]))[1]
assert abs(energies(m_odd)[1] + E_iso) < 1e-8 * gain
# control: in C4v the skyrmion couples and the antiskyrmion does not
C4v_sky = energies(spin(th2, phi2), T_C4v)[1]
C4v_anti = max(abs(energies(spin(th2, -phi2 + g), T_C4v)[1])
               for g in (0.0, 0.7, pi / 2))
assert abs(C4v_sky) > 0.9 * gain and C4v_anti < 1e-8 * gain

# ------------------------------------------------ equilibrium antiskyrmion
E_ex, E_dm, E_an = energies(spin(th2, -phi2 - pi / 2))
E_anti = E_ex + E_dm + E_an
assert abs(E_dm / -gain - 1) < 1e-3
assert abs(E_dm + 2 * E_an) < 2e-3 * gain
for r0 in (10.0, 20.0, 40.0):             # radial changes raise the energy
    bump = 0.1 * (r / r0) * np.exp(1 - r / r0)
    for sign in (1, -1):
        m = spin((th + sign * bump)[:, None], -phi2 - pi / 2)
        assert energies(m).sum() > E_anti
for q in (2, 3):                          # so do changes of the outline
    m = spin(profile(r2 * (1 + 0.1 * np.cos(q * phi2))), -phi2 - pi / 2)
    assert energies(m).sum() > E_anti
radius = np.interp(-pi / 2, -th, r)

# -------------------------------------------- skyrmion of the same profile
E_sky = energies(spin(th2, phi2 + pi / 2)).sum()
E_sky_small = energies(spin(profile(r2 / 0.8), phi2 + pi / 2)).sum()
assert abs((E_sky - E_anti) / gain - 1) < 1e-3
assert E_sky_small < E_sky                # no linear term holds it open

wave = 2 * phi2 + pi / 2
for a in (-0.4, 0.9):
    E = energies(spin(th2, phi2 + pi / 2 + a * np.cos(wave)))
    change = 2 * pi * t * (D * J * j1(a) + 2 * A * S * a**2)
    assert abs(E.sum() - E_sky - change) < 2e-3 * E_sky
best = minimize_scalar(lambda a: 2 * pi * t * (D * J * j1(a)
                                               + 2 * A * S * a**2),
                       bounds=(-1.8, 0), method='bounded')
phase_gain, a_phase = -best.fun, best.x
small_D_gain = pi * t * (D * J)**2 / (16 * A * S)
assert phase_gain > 0 and abs(phase_gain / small_D_gain - 1) < 0.1


def distorted_skyrmion(p):
    a, b = p
    if abs(b) > 0.9:
        return 1e6
    return energies(spin(profile(r2 * (1 + b * np.sin(wave))),
                         phi2 + pi / 2 + a * np.cos(wave))).sum()


trial = minimize(distorted_skyrmion, [0, 0], method='Nelder-Mead',
                 options=dict(initial_simplex=[[0, 0], [-0.2, 0], [0, 0.2]],
                              xatol=2e-3, fatol=2e-3, maxfev=120))
distortion_gain = E_sky - trial.fun
assert phase_gain - 0.02 < distortion_gain < gain

# ------------------------------------------------------------ stray fields


def slab(kt):
    return 1 - (1 - np.exp(-kt)) / kt


z = (np.arange(400) + 0.5) / 400          # slab factor from Green's function
for kt in (0.3, 2.0):
    mean = np.exp(-kt * np.abs(z[:, None] - z[None, :])).mean()
    assert abs(kt * mean / 2 - slab(kt)) < 1e-4

dk = 0.001
k = (np.arange(800) + 0.5) * dk
H1 = j1(np.outer(k, r)) @ (np.sin(th) * r) * dr
H0 = j0(np.outer(k, r)) @ ((1 - np.cos(th)) * r) * dr


def volume_charge(thickness):
    return Kd * thickness * pi * np.sum(k * H1**2 * slab(k * thickness)) * dk


E_volume = volume_charge(t)
E_surface = -2 * pi * Kd * t * np.sum(k * H0**2 * slab(k * t)) * dk

N = 256                                   # Fourier sums on a square grid
L = 2 * r[-1]
step = L / N
line = (np.arange(N) - N / 2 + 0.5) * step
X, Y = np.meshgrid(line, line, indexing='ij')
TH, PH = profile(np.hypot(X, Y)), np.arctan2(Y, X)
kl = 2 * pi * np.fft.fftfreq(N, step)
KX, KY = np.meshgrid(kl, kl, indexing='ij')
KK = np.hypot(KX, KY)
KK[0, 0] = 1.0


def volume_charge_fft(Phi):
    charge = (KX * np.fft.fft2(np.sin(TH) * np.cos(Phi))
              + KY * np.fft.fft2(np.sin(TH) * np.sin(Phi)))
    return Kd * t * np.sum(np.abs(charge)**2 / KK**2 * slab(KK * t)
                           ) * step**4 / L**2


assert abs(volume_charge_fft(-PH - pi / 2) / E_volume - 1) < 0.02
assert volume_charge_fft(PH + pi / 2) < 1e-3 * E_volume   # Bloch skyrmion
power = np.abs(np.fft.fft2(1 - np.cos(TH)))**2
power[0, 0] = 0.0
E_surface_fft = -Kd * t * np.sum(power * slab(KK * t)) * step**4 / L**2
assert abs(E_surface_fft / E_surface - 1) < 0.03
gap_left = gain - distortion_gain - E_volume
assert gap_left > 0
thick = 100.0
ratio_thick = volume_charge(thick) / (gain * thick / t)

# ---------------------------------------------- collapse barrier, continuum
unit_exchange = quad(lambda u: 2 * pi * u * ((2 / (1 + u * u))**2
                     + (2 * u / (1 + u * u))**2 / u**2), 0, np.inf)[0]
assert abs(unit_exchange - 8 * pi) < 1e-6
E_collapse = 8 * pi * A * t
assert E_ex > E_collapse > E_anti
barrier = E_collapse - E_anti

# ------------------------------------------------------------------ output
print(f"D2d operations: {order}")
print(f"antisymmetric (Lifshitz) invariants: {n_anti}")
print(f"symmetric (total-derivative) invariants: {n_symm}")
print("tensor diagonal xx, yy, zz:",
      [int(round(v)) for v in np.diag(T_D2d)])
print(f"A = {A} eV/nm, D = {D} eV/nm^2, K = {K} eV/nm^3")
print(f"thickness t = {t} nm, Ms = {Ms/1e3:.0f} kA/m, T = {temperature} K")
print(f"stray-field density Kd = {Kd:.3e} eV/nm^3")
print(f"wall width sqrt(A/K) = {width:.2f} nm")
print(f"reduced coupling pi D/(4 sqrt(AK)) = {kappa:.4f}")
print(f"radius where m_z = 0: {radius:.2f} nm")
print(f"J = {J:.2f} nm, S = {S:.4f}")
print("Lifshitz energy at gamma = -pi/2, same profile:")
for n, value in by_winding.items():
    print(f"  n = {n:+d}: {round(value, 4) + 0.0:.4f} eV")
print(f"antiskyrmion, gamma = +pi/2: {wrong_way:+.3f} eV")
print(f"gain 2 pi t D J = {gain:.3f} eV = {gain*const.e*1e18:.3f} aJ")
print(f"peak |density| in skyrmion = {sky_peak:.3e} eV/nm^3")
print(f"antiskyrmion exchange = {E_ex:.3f} eV")
print(f"antiskyrmion Lifshitz = {E_dm:.3f} eV")
print(f"antiskyrmion anisotropy = {E_an:.3f} eV")
print(f"antiskyrmion total = {E_anti:.3f} eV")
print(f"skyrmion total, same profile = {E_sky:.3f} eV")
print(f"skyrmion total, shrunk to 0.8 = {E_sky_small:.3f} eV")
print(f"C4v control: skyrmion {C4v_sky:+.3f} eV, "
      f"antiskyrmion {C4v_anti:.4f} eV")
print(f"skyrmion gain, azimuth only = {phase_gain:.3f} eV "
      f"at a = {a_phase:.3f}")
print(f"same, small-D formula = {small_D_gain:.3f} eV")
print(f"skyrmion gain, azimuth and outline = {distortion_gain:.3f} eV")
print(f"  at a = {trial.x[0]:.3f}, b = {trial.x[1]:.3f}")
print(f"volume-charge cost of antiskyrmion = {E_volume:.3f} eV")
print(f"surface-charge correction, both = {E_surface:.3f} eV")
print(f"fixed-size advantage after distortion and charge = {gap_left:.3f} eV")
print(f"volume-charge cost / gain at {thick:.0f} nm = {ratio_thick:.3f}")
print(f"kT = {kT:.5f} eV, gain/kT = {gain/kT:.0f}")
print(f"collapse level 8 pi A t = {E_collapse:.3f} eV")
print(f"continuum barrier = {barrier:.3f} eV, barrier/kT = {barrier/kT:.0f}")
print("success")
```

Output:

```
D2d operations: 8
antisymmetric (Lifshitz) invariants: 1
symmetric (total-derivative) invariants: 2
tensor diagonal xx, yy, zz: [1, -1, 0]
A = 0.3 eV/nm, D = 0.012 eV/nm^2, K = 0.0006 eV/nm^3
thickness t = 5.0 nm, Ms = 400 kA/m, T = 300.0 K
stray-field density Kd = 6.275e-04 eV/nm^3
wall width sqrt(A/K) = 22.36 nm
reduced coupling pi D/(4 sqrt(AK)) = 0.7025
radius where m_z = 0: 21.81 nm
J = 71.50 nm, S = 1.3388
Lifshitz energy at gamma = -pi/2, same profile:
  n = -3: 0.0000 eV
  n = -2: 0.0000 eV
  n = -1: -26.9552 eV
  n = +0: 0.0000 eV
  n = +1: 0.0000 eV
  n = +2: 0.0000 eV
  n = +3: 0.0000 eV
antiskyrmion, gamma = +pi/2: +26.955 eV
gain 2 pi t D J = 26.955 eV = 4.319 aJ
peak |density| in skyrmion = 8.646e-04 eV/nm^3
antiskyrmion exchange = 43.108 eV
antiskyrmion Lifshitz = -26.955 eV
antiskyrmion anisotropy = 13.478 eV
antiskyrmion total = 29.630 eV
skyrmion total, same profile = 56.586 eV
skyrmion total, shrunk to 0.8 = 51.732 eV
C4v control: skyrmion +26.955 eV, antiskyrmion 0.0000 eV
skyrmion gain, azimuth only = 1.769 eV at a = -0.260
same, small-D formula = 1.799 eV
skyrmion gain, azimuth and outline = 2.314 eV
  at a = -0.255, b = -0.084
volume-charge cost of antiskyrmion = 0.862 eV
surface-charge correction, both = -1.488 eV
fixed-size advantage after distortion and charge = 23.779 eV
volume-charge cost / gain at 100 nm = 0.205
kT = 0.02585 eV, gain/kT = 1043
collapse level 8 pi A t = 37.699 eV
continuum barrier = 8.069 eV, barrier/kT = 312
success
```
